# Why semilocal functionals push CO towards hollow sites on Pt(111): test program

```python
"""
Why semilocal functionals favour hollow-site CO on Pt(111): result under test.
A functional that charges too little for electrons in CO 2pi* lowers the energy
of a site in proportion to the 2pi* filling n there. With G = Omega(fcc) -
Omega(top), a rise of the 2pi* level by delta changes G by the integral of
n(fcc) - n(top), which is positive because the hollow couples more strongly.
Part 1: real CO molecule, price of a fraction q of an electron in 2pi*.
Part 2: tight-binding d-band slab, parameters in the rough regime of Pt(111).
Omega: grand potential (Fermi level = 0); f: filling per spin orbital;
n = 2*sum(f); U: strength of the penalty (U/2)*sum f(1-f) over spin orbitals.
Energies in eV, lengths in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import block_diag
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, scf, dft, cc, symm, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e
CO_BOND = 1.13

# ---------------------------------------------------------------- molecule


def molecule(basis, charge=0, symmetry="C2v"):
    return gto.M(atom=f"C 0 0 0; O 0 0 {CO_BOND}", basis=basis, charge=charge,
                 spin=abs(charge), symmetry=symmetry, verbose=0)


def mean_field(mol, xc):
    """Converged mean field; the extra electron of the anion sits in one pi*."""
    if xc == "hf":
        mf = scf.UHF(mol) if mol.spin else scf.RHF(mol)
    else:
        mf = dft.UKS(mol) if mol.spin else dft.RKS(mol)
        mf.xc = xc
        mf.grids.level = 2
    if mol.spin:
        mf.irrep_nelec = {"A1": (5, 5), "B1": (2, 1), "B2": (1, 1)}
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    return mf


def frontier(mf):
    """Energies of 5sigma and 2pi*, and the carbon weight of 2pi* (Loewdin)."""
    mol = mf.mol
    names = np.array(symm.label_orb_symm(mol, mol.irrep_name, mol.symm_orb,
                                         mf.mo_coeff))
    energy = np.array(mf.mo_energy)
    occ = np.array(mf.mo_occ)
    sigma = energy[(names == "A1") & (occ > 0)].max() * HARTREE
    candidates = np.where((names == "B1") & (occ == 0))[0]
    index = candidates[np.argmin(energy[candidates])]
    val, vec = np.linalg.eigh(mol.intor("int1e_ovlp"))
    orth = (vec * np.sqrt(val)) @ vec.T @ np.array(mf.mo_coeff)[:, index]
    start, stop = mol.aoslice_by_atom()[0, 2:4]
    return sigma, energy[index] * HARTREE, np.sum(orth[start:stop] ** 2)


def fractional_energy(q):
    """PBE energy with q electrons spread evenly over the four 2pi* states."""
    mf = dft.RKS(molecule("cc-pvdz", symmetry=False))
    mf.xc = "pbe"
    mf.grids.level = 2
    mf.max_cycle = 100

    def occupations(mo_energy=None, mo_coeff=None):
        order = np.argsort(mo_energy)
        occ = np.zeros(len(mo_energy))
        occ[order[:7]] = 2.0
        occ[order[7:9]] = q / 2
        return occ

    mf.get_occ = occupations
    mf.kernel()
    assert mf.converged
    return mf.e_tot * HARTREE


def coupled_cluster(mf):
    solver = cc.CCSD(mf, frozen=2)
    solver.verbose = 0
    solver.kernel()
    assert solver.converged
    return (solver.e_tot + solver.ccsd_t()) * HARTREE


neutral = {xc: mean_field(molecule("cc-pvdz"), xc) for xc in ("pbe", "pbe0", "hf")}
levels = {xc: frontier(mf) for xc, mf in neutral.items()}
pbe_anion = mean_field(molecule("cc-pvdz", -1), "pbe")
hf_anion = mean_field(molecule("cc-pvdz", -1), "hf")
attach_pbe = (pbe_anion.e_tot - neutral["pbe"].e_tot) * HARTREE
attach_cc = coupled_cluster(hf_anion) - coupled_cluster(neutral["hf"])
tz_neutral = mean_field(molecule("cc-pvtz"), "pbe")
tz_anion = mean_field(molecule("cc-pvtz", -1), "pbe")
tz_level = frontier(tz_neutral)[1]
tz_attach = (tz_anion.e_tot - tz_neutral.e_tot) * HARTREE

charge_energy = {q: fractional_energy(q) for q in (0.0, 0.1, 0.2, 0.4)}
initial_slope = (-3 * charge_energy[0.0] + 4 * charge_energy[0.1]
                 - charge_energy[0.2]) / 0.2
cost_pbe = charge_energy[0.4] - charge_energy[0.0]
cost_line = 0.4 * attach_cc

# The eigenvalue is the price of the first fraction of an electron
# (tolerance: third-order term of the one-sided difference).
assert abs(initial_slope - levels["pbe"][1]) < 0.05
# Semilocal level too low, exact exchange raises it, bare exchange overshoots.
assert levels["pbe"][1] < levels["pbe0"][1] < attach_cc < levels["hf"][1]
# A whole electron is priced far better than its first fraction.
assert abs(attach_pbe - attach_cc) < 0.3 * (attach_cc - levels["pbe"][1])
assert cost_pbe < cost_line
assert tz_level < tz_attach

# ---------------------------------------------------------------- surface
A = 2.77                                  # Pt-Pt distance
DD = (-0.9, 0.6, -0.15)                   # d-d sigma, pi, delta
D0 = 1.85                                 # reference C-Pt distance
PD_SIGMA, PD_PI, SD_SIGMA = -2.4, 1.1, -2.6   # CO-d couplings at D0
SIGMA_LEVEL, PI_LEVEL = -4.0, 3.0         # 5sigma and 2pi*
KT = 0.1                                  # numerical broadening
SHIFT = 1.0                               # chosen rise of 2pi*
U_PENALTY = 2 * SHIFT
SS_HOP, SP_SIGMA = -1.0, 2.0              # s band, used for sizing only

A1 = np.array([A, 0.0])
A2 = np.array([A / 2, A * np.sqrt(3) / 2])
CELL = 3 * np.array([A1, A2])
RECIPROCAL = 2 * np.pi * np.linalg.inv(CELL).T
ORIGIN = A1 + A2
SITES = {"top": (ORIGIN, 1.85), "bridge": (ORIGIN + A1 / 2, 2.02),
         "fcc": (ORIGIN + 2 * (A1 + A2) / 3, 2.10)}
X, Y, Z = np.eye(3)

# d orbitals as orthonormal symmetric traceless matrices
D_ORB = np.array([(np.outer(X, Y) + np.outer(Y, X)) / np.sqrt(2),
                  (np.outer(Y, Z) + np.outer(Z, Y)) / np.sqrt(2),
                  (np.outer(Z, X) + np.outer(X, Z)) / np.sqrt(2),
                  np.diag([1, -1, 0]) / np.sqrt(2),
                  np.diag([-1, -1, 2]) / np.sqrt(6)])


def dd_block(r):
    u = r / np.linalg.norm(r)
    qu = D_ORB @ u
    s = qu @ u
    sigma = 1.5 * np.outer(s, s)
    pi = 2 * (qu @ qu.T - np.outer(s, s))
    return DD[0] * sigma + DD[1] * pi + DD[2] * (np.eye(5) - sigma - pi)


def ss_block(r):
    return np.array([[SS_HOP]])


def pd_vector(e, r):
    """Coupling of a p orbital along e to the five d orbitals at r."""
    dist = np.linalg.norm(r)
    u = r / dist
    qu = D_ORB @ u
    s = qu @ u
    along = e @ u
    value = (PD_SIGMA * along * np.sqrt(1.5) * s
             + PD_PI * np.sqrt(2) * (qu @ e - along * s))
    return value * (D0 / dist) ** 3.5


def sd_vector(r):
    dist = np.linalg.norm(r)
    u = r / dist
    return SD_SIGMA * np.sqrt(1.5) * (D_ORB @ u @ u) * (D0 / dist) ** 3.5


def atom_positions(layers):
    return np.array([[*(i * A1 + j * A2 + n * (A1 + A2) / 3),
                      -n * A * np.sqrt(2 / 3)]
                     for n in range(layers) for i in range(3) for j in range(3)])


def k_mesh(size):
    """Centred mesh reduced by time reversal: (weight, k vector)."""
    points = []
    for i in range(size):
        for j in range(size):
            partner = (-i % size, -j % size)
            if (i, j) <= partner:
                weight = (1 if (i, j) == partner else 2) / size**2
                points.append((weight, np.array([i, j]) / size @ RECIPROCAL))
    return points


def clean_slab(layers, mesh, kt, block, electrons):
    """Bloch matrices of the bare slab with the Fermi level moved to zero."""
    pos = atom_positions(layers)
    count = len(pos)
    bonds = []
    for p in (-1, 0, 1):
        for q in (-1, 0, 1):
            move = np.append(p * CELL[0] + q * CELL[1], 0.0)
            disp = pos[None, :, :] + move - pos[:, None, :]
            near = np.abs(np.linalg.norm(disp, axis=2) - A) < 0.01
            for i, j in np.argwhere(near):
                bonds.append((i, j, disp[i, j], block(disp[i, j])))
    size = bonds[0][3].shape[0]
    slab = []
    for weight, k in k_mesh(mesh):
        h = np.zeros((count, size, count, size), complex)
        for i, j, r, b in bonds:
            h[i, :, j, :] += b * np.exp(1j * k @ r[:2])
        slab.append((weight, k, h.reshape(count * size, count * size)))
    bands = [(w, np.linalg.eigvalsh(h)) for w, _, h in slab]

    def excess(mu):
        return sum(2 * w * expit((mu - e) / kt).sum()
                   for w, e in bands) - electrons * count

    fermi = brentq(excess, -30, 30)
    return [(w, k, h - fermi * np.eye(len(h))) for w, k, h in slab]


def adsorb(slab, site, scale=1.0, oxygen=0.0, s_slab=None):
    """Add 5sigma, 2pi*x, 2pi*y (last three rows) above the chosen site."""
    lateral, bond = SITES[site]
    top = atom_positions(1)
    feet = [j for j in range(9) if np.linalg.norm(top[j, :2] - lateral) < 1.7]
    offset = np.linalg.norm(top[feet[0], :2] - lateral)
    carbon = np.append(lateral, np.sqrt(bond**2 - offset**2))
    system = []
    for m, (weight, k, h) in enumerate(slab):
        metal = h if s_slab is None else block_diag(h, s_slab[m][2])
        rows = np.zeros((3, len(metal)), complex)
        for j in feet:
            r = top[j] - carbon
            phase = np.exp(1j * k @ r[:2])
            d = slice(5 * j, 5 * j + 5)
            rows[0, d] = phase * (sd_vector(r) + pd_vector(-Z, r)) / np.sqrt(2)
            for a, e in enumerate((X, Y), start=1):
                v = pd_vector(e, r)
                if oxygen:
                    v = v + oxygen * pd_vector(e, r - CO_BOND * Z)
                rows[a, d] = scale * phase * v
                if s_slab is not None:
                    rows[a, len(h) + j] = (phase * SP_SIGMA * (D0 / bond) ** 2
                                           * (e @ r) / bond)
        full = np.block([[metal, rows.conj().T], [rows, np.zeros((3, 3))]])
        system.append((weight, full))
    return system


def solve(system, sigma=SIGMA_LEVEL, pi=PI_LEVEL, kt=KT):
    """Grand potential and fillings per spin orbital by diagonalization."""
    omega, filling = 0.0, np.zeros(3)
    pi_levels = np.broadcast_to(pi, 2)
    for weight, h in system:
        h = h.copy()
        h[-3, -3], h[-2, -2], h[-1, -1] = sigma, pi_levels[0], pi_levels[1]
        e, c = np.linalg.eigh(h)
        omega -= 2 * weight * kt * np.logaddexp(0, -e / kt).sum()
        filling += weight * (np.abs(c[-3:]) ** 2 @ expit(-e / kt))
    return omega, filling


def pi_charge(system, **options):
    return 2 * solve(system, **options)[1][1:].sum()


def solve_penalised(system, u):
    """Self-consistent minimum with the fractional-charge penalty."""
    f = np.zeros(2)
    for _ in range(80):
        shift = u * (0.5 - f)
        band, filling = solve(system, pi=PI_LEVEL + shift)
        new = filling[1:]
        change = np.abs(new - f).max()
        f = new
        if change < 1e-7:
            break
    else:
        raise AssertionError("penalised problem not converged")
    total = band - 2 * np.sum(shift * f) + u * np.sum(f * (1 - f))
    return total, f


d_slab = clean_slab(3, 3, KT, dd_block, 9.0)
band_energies = np.concatenate([np.linalg.eigvalsh(h) for _, _, h in d_slab])
d_centre = sum(w * np.trace(h).real / len(h) for w, _, h in d_slab)
systems = {site: adsorb(d_slab, site) for site in SITES}
base = {site: solve(system) for site, system in systems.items()}
n_pi = {site: 2 * result[1][1:].sum() for site, result in base.items()}
donated = {site: 2 - 2 * result[1][0] for site, result in base.items()}

# Total squared coupling: explicit orbital sum against the geometric formula.
v2_pi, v2_sigma = {}, {}
for site, contacts in (("top", 1), ("bridge", 2), ("fcc", 3)):
    rows = systems[site][0][1][-3:, :-3]
    v2_pi[site] = np.sum(np.abs(rows[1:]) ** 2) / 2
    v2_sigma[site] = np.sum(np.abs(rows[0]) ** 2)
    radius = {1: 0.0, 2: A / 2, 3: A / np.sqrt(3)}[contacts]
    bond = SITES[site][1]
    half_sin2 = (radius / bond) ** 2 / 2
    formula = contacts * (D0 / bond) ** 7 * (half_sin2 * PD_SIGMA**2
                                             + (1 - half_sin2) * PD_PI**2)
    assert abs(v2_pi[site] - formula) < 1e-9
assert v2_pi["top"] < v2_pi["bridge"] < v2_pi["fcc"]
assert n_pi["top"] < min(n_pi["bridge"], n_pi["fcc"])

# Weak-coupling filling against diagonalization at one tenth of the coupling.
for site in ("top", "fcc"):
    weak, estimate = [], 0.0
    for weight, h in systems[site]:
        small = h.copy()
        small[-3:, :-3] *= 0.1
        small[:-3, -3:] *= 0.1
        weak.append((weight, small))
        e, c = np.linalg.eigh(h[:-3, :-3])
        v = small[-2:, :-3] @ c
        estimate += 2 * weight * np.sum(np.abs(v) ** 2 * expit(-e / KT)
                                        / (PI_LEVEL - e) ** 2)
    assert abs(pi_charge(weak) / estimate - 1) < 0.02

# The slope of the energy with the level is the charge in the level.
for site in ("top", "fcc"):
    up = solve(systems[site], pi=PI_LEVEL + 0.05)[0]
    down = solve(systems[site], pi=PI_LEVEL - 0.05)[0]
    assert abs((up - down) / 0.1 - n_pi[site]) < 2e-3

# Rigid rise of 2pi*: energy difference against integrated charge difference.
raised = {s: solve(systems[s], pi=PI_LEVEL + SHIFT) for s in ("top", "fcc")}
n_raised = {s: 2 * r[1][1:].sum() for s, r in raised.items()}
g_base = base["fcc"][0] - base["top"][0]
g_rigid = raised["fcc"][0] - raised["top"][0] - g_base
nodes, weights = np.polynomial.legendre.leggauss(3)
integral = sum(0.5 * SHIFT * w
               * (pi_charge(systems["fcc"], pi=PI_LEVEL + 0.5 * SHIFT * (x + 1))
                  - pi_charge(systems["top"], pi=PI_LEVEL + 0.5 * SHIFT * (x + 1)))
               for x, w in zip(nodes, weights))
assert abs(g_rigid - integral) < 5e-4
assert g_rigid > 0
assert all(n_raised[s] < n_pi[s] for s in n_raised)

# Fractional-charge penalty: total energies against the envelope theorem.
penalised = {s: solve_penalised(systems[s], U_PENALTY) for s in ("top", "fcc")}
for site in ("top", "fcc"):
    gain = 0.0
    for x, w in zip(nodes, weights):
        f = solve_penalised(systems[site], 0.5 * U_PENALTY * (x + 1))[1]
        gain += 0.5 * U_PENALTY * w * np.sum(f * (1 - f))
    assert abs(penalised[site][0] - base[site][0] - gain) < 5e-4
g_penalty = penalised["fcc"][0] - penalised["top"][0] - g_base
assert g_penalty > 0

# Control: give the hollow the same total pi coupling as the top site.
excess_charge = n_pi["fcc"] - n_pi["top"]
equal = adsorb(d_slab, "fcc", scale=np.sqrt(v2_pi["top"] / v2_pi["fcc"]))
excess_equal = pi_charge(equal) - n_pi["top"]
assert abs(excess_equal) < 0.5 * excess_charge

# Lowering 5sigma by the same amount: competing or assisting error.
g_sigma = (solve(systems["fcc"], sigma=SIGMA_LEVEL - SHIFT)[0]
           - solve(systems["top"], sigma=SIGMA_LEVEL - SHIFT)[0] - g_base)

# Sizes of neglected effects, as changes of the excess 2pi* charge.
s_slab = clean_slab(3, 3, KT, ss_block, 1.0)
excess_s = (pi_charge(adsorb(d_slab, "fcc", s_slab=s_slab))
            - pi_charge(adsorb(d_slab, "top", s_slab=s_slab)))
carbon_weight = levels["pbe"][2]
o_ratio = -np.sqrt((1 - carbon_weight) / carbon_weight)
excess_o = (pi_charge(adsorb(d_slab, "fcc", oxygen=o_ratio))
            - pi_charge(adsorb(d_slab, "top", oxygen=o_ratio)))
thick = clean_slab(5, 4, KT, dd_block, 9.0)
excess_thick = pi_charge(adsorb(thick, "fcc")) - pi_charge(adsorb(thick, "top"))
cold_kt = KB * 500
cold = clean_slab(3, 3, cold_kt, dd_block, 9.0)
excess_cold = (pi_charge(adsorb(cold, "fcc"), kt=cold_kt)
               - pi_charge(adsorb(cold, "top"), kt=cold_kt))
assert min(excess_s, excess_o, excess_thick, excess_cold) > 0
assert abs(excess_thick / excess_charge - 1) < 0.25
image_distance = 2.0
image_shift = const.e / (16 * np.pi * const.epsilon_0 * image_distance * 1e-10)

print(f"CO bond length: {CO_BOND:.2f} angstrom; basis cc-pVDZ")
for xc in ("pbe", "pbe0", "hf"):
    print(f"{xc.upper()} 5sigma, 2pi* levels: {levels[xc][0]:.2f}, {levels[xc][1]:.2f} eV")
print(f"PBE 5sigma-2pi* gap: {levels['pbe'][1] - levels['pbe'][0]:.2f} eV")
print(f"Attachment energy E(CO-)-E(CO), PBE: {attach_pbe:.2f} eV")
print(f"Attachment energy, CCSD(T): {attach_cc:.2f} eV")
print(f"PBE 2pi* below CCSD(T) attachment: {attach_cc - levels['pbe'][1]:.2f} eV")
print(f"PBE slope dE/dq at q=0: {initial_slope:.2f} eV")
print(f"Cost of q=0.4, PBE: {cost_pbe:.2f} eV")
print(f"Cost of q=0.4, straight line CCSD(T): {cost_line:.2f} eV")
print(f"cc-pVTZ PBE 2pi*, attachment: {tz_level:.2f}, {tz_attach:.2f} eV")
print(f"Carbon weight of 2pi* (PBE): {carbon_weight:.2f}")
print(f"Slab: Pt-Pt {A:.2f} angstrom, 3x3 cell, 3 layers, 9 d electrons/atom")
print(f"d-d sigma, pi, delta: {DD[0]}, {DD[1]}, {DD[2]} eV")
print(f"p-d sigma, p-d pi, s-d sigma: {PD_SIGMA}, {PD_PI}, {SD_SIGMA} eV")
print(f"Reference distance d0 of CO-d couplings: {D0:.2f} angstrom")
print(f"Model 5sigma, 2pi* levels: {SIGMA_LEVEL:.1f}, {PI_LEVEL:.1f} eV")
print(f"Numerical broadening kT: {KT:.2f} eV")
print(f"d-band bottom, top: {band_energies.min():.2f}, {band_energies.max():.2f} eV")
print(f"d-band centre: {d_centre:.2f} eV")
for site in SITES:
    print(f"{site}: C-Pt {SITES[site][1]:.2f} angstrom, pi V^2 {v2_pi[site]:.2f} eV^2")
    print(f"{site}: sigma V^2 {v2_sigma[site]:.2f} eV^2")
    print(f"{site}: 2pi* charge {n_pi[site]:.3f}, 5sigma loss {donated[site]:.3f} electrons")
print(f"Ratio of pi V^2, fcc/top: {v2_pi['fcc'] / v2_pi['top']:.2f}")
print(f"Excess 2pi* charge, fcc-top: {excess_charge:.3f} electrons")
print(f"Same, hollow coupling cut to top strength: {excess_equal:.3f} electrons")
print(f"2pi* raised by {SHIFT:.1f} eV: charge top {n_raised['top']:.3f}, fcc {n_raised['fcc']:.3f}")
print(f"First-order change of G: {SHIFT * excess_charge:.3f} eV")
print(f"Change of G, rigid rise: {g_rigid:.3f} eV")
print(f"Integral of charge difference: {integral:.3f} eV")
print(f"Change of G, penalty U={U_PENALTY:.1f} eV: {g_penalty:.3f} eV")
print(f"Penalised 2pi* charge top: {2 * penalised['top'][1].sum():.3f} electrons")
print(f"Penalised 2pi* charge fcc: {2 * penalised['fcc'][1].sum():.3f} electrons")
print(f"Change of G, 5sigma lowered by {SHIFT:.1f} eV: {g_sigma:.3f} eV")
print(f"Population factor at 500 K from penalty: {np.exp(g_penalty / (KB * 500)):.1e}")
print(f"Excess charge with metal s band: {excess_s:.3f} electrons")
print(f"Excess charge with oxygen end: {excess_o:.3f} electrons")
print(f"Excess charge, 5 layers and 4x4 k mesh: {excess_thick:.3f} electrons")
print(f"Excess charge, electrons at 500 K: {excess_cold:.3f} electrons")
print(f"Image shift at {image_distance:.1f} angstrom: {image_shift:.2f} eV")
print("success")
```

Output:

```
CO bond length: 1.13 angstrom; basis cc-pVDZ
PBE 5sigma, 2pi* levels: -8.63, -1.56 eV
PBE0 5sigma, 2pi* levels: -10.45, -0.32 eV
HF 5sigma, 2pi* levels: -14.94, 4.19 eV
PBE 5sigma-2pi* gap: 7.07 eV
Attachment energy E(CO-)-E(CO), PBE: 3.10 eV
Attachment energy, CCSD(T): 3.65 eV
PBE 2pi* below CCSD(T) attachment: 5.20 eV
PBE slope dE/dq at q=0: -1.55 eV
Cost of q=0.4, PBE: 0.19 eV
Cost of q=0.4, straight line CCSD(T): 1.46 eV
cc-pVTZ PBE 2pi*, attachment: -1.86, 2.42 eV
Carbon weight of 2pi* (PBE): 0.72
Slab: Pt-Pt 2.77 angstrom, 3x3 cell, 3 layers, 9 d electrons/atom
d-d sigma, pi, delta: -0.9, 0.6, -0.15 eV
p-d sigma, p-d pi, s-d sigma: -2.4, 1.1, -2.6 eV
Reference distance d0 of CO-d couplings: 1.85 angstrom
Model 5sigma, 2pi* levels: -4.0, 3.0 eV
Numerical broadening kT: 0.10 eV
d-band bottom, top: -6.25, 0.61 eV
d-band centre: -2.26 eV
top: C-Pt 1.85 angstrom, pi V^2 1.21 eV^2
top: sigma V^2 12.50 eV^2
top: 2pi* charge 0.176, 5sigma loss 0.540 electrons
bridge: C-Pt 2.02 angstrom, pi V^2 2.46 eV^2
bridge: sigma V^2 10.52 eV^2
bridge: 2pi* charge 0.323, 5sigma loss 0.457 electrons
fcc: C-Pt 2.10 angstrom, pi V^2 3.12 eV^2
fcc: sigma V^2 11.10 eV^2
fcc: 2pi* charge 0.395, 5sigma loss 0.441 electrons
Ratio of pi V^2, fcc/top: 2.58
Excess 2pi* charge, fcc-top: 0.219 electrons
Same, hollow coupling cut to top strength: 0.006 electrons
2pi* raised by 1.0 eV: charge top 0.121, fcc 0.287
First-order change of G: 0.219 eV
Change of G, rigid rise: 0.191 eV
Integral of charge difference: 0.191 eV
Change of G, penalty U=2.0 eV: 0.173 eV
Penalised 2pi* charge top: 0.124 electrons
Penalised 2pi* charge fcc: 0.300 electrons
Change of G, 5sigma lowered by 1.0 eV: -0.156 eV
Population factor at 500 K from penalty: 5.6e+01
Excess charge with metal s band: 0.377 electrons
Excess charge with oxygen end: 0.184 electrons
Excess charge, 5 layers and 4x4 k mesh: 0.213 electrons
Excess charge, electrons at 500 K: 0.222 electrons
Image shift at 2.0 angstrom: 1.80 eV
success
```
